Appendix A. Spin-weighted spherical harmonics and the edth ladder

A.1 Premises and conventions

Angular momentum is measured in units of ħ, with [J_x, J_y] = iJ_z and cyclic permutations. The orthonormal states |l,n⟩ have integer l ≥ 0 and n = −l, …, l. With J_± = J_x ± iJ_y and Condon–Shortley phases,

J_z|l,n⟩ = n|l,n⟩,   J_±|l,n⟩ = √[(l∓n)(l±n+1)] |l,n±1⟩.   (A1)

Rotations are active, and the reduced Wigner matrix is

d^l_(m,n)(θ) = ⟨l,m|Q(θ)|l,n⟩,   Q(θ) = exp(−iθJ_y).   (A2)

Since −iJ_y = (J_− − J_+)/2 has a real antisymmetric matrix, d^l is real and orthogonal, and its elements are bounded. For integer s with |s| ≤ l, the spin-weighted harmonics are defined by

ₛY_lm(θ,φ) = (−1)^s √[(2l+1)/(4π)] d^l_(m,−s)(θ) exp(imφ),   (A3)

and they are set to zero for |s| > l. At s = 0 this is the standard Wigner-matrix expression for the orthonormal spherical harmonics Y_lm.

For 0 < θ < π let D = ∂_θ + i cscθ ∂_φ and D̄ = ∂_θ − i cscθ ∂_φ. The operators edth and edth-bar act on a function η with label s as

ðη = −(sinθ)^s D[(sinθ)^(−s) η] = −(D − s cotθ)η,
ð̄η = −(sinθ)^(−s) D̄[(sinθ)^s η] = −(D̄ + s cotθ)η.   (A4)

The results carry the labels s+1 and s−1, respectively. In a product, each operator uses the label of the function on which it acts.

A.2 The label s as a spin weight

Let e_r, e_θ, e_φ be the spherical unit vectors and e_± = e_θ ± ie_φ; dot products involve no complex conjugation. A quantity has spin weight s if it is multiplied by exp(isχ) when the tangent frame is turned so that e_± → exp(±iχ)e_±. A tensor component formed with p vectors e_+ and q vectors e_− therefore has s = p − q.

The angular gradient is ∇_S = e_θ ∂_θ + e_φ cscθ ∂_φ, so that D = e_+·∇_S. Differentiating the unit vectors gives

De_r = e_+,   De_+ = cotθ e_+,   De_− = −cotθ e_− − 2e_r.   (A5)

If η is a weight-s component of a tensor t tangent to the sphere, the term in e_r drops out. By the product rule, Dη is then the corresponding component of Dt plus s cotθ η. Hence −ðη is a component of ∇_S t with one additional e_+, and it has weight s+1. The complex conjugate of (A5) shows in the same way that ð̄η has weight s−1.

A.3 Recurrences for the Wigner matrix

Put Z(θ) = Q⁻¹J_zQ and X(θ) = Q⁻¹J_xQ. The commutation relations give dZ/dθ = −X and dX/dθ = Z, with Z(0) = J_z and X(0) = J_x. The solution is Z = J_z cosθ − J_x sinθ. Multiplying it by Q from the left and solving for QJ_x yields

QJ_x = cotθ QJ_z − cscθ J_zQ.

Differentiation of (A2) gives iQJ_y = −dQ/dθ. Adding and subtracting these two equations,

QJ_± = cotθ QJ_z − cscθ J_zQ ∓ dQ/dθ.

Between ⟨l,m| and |l,n⟩, a factor J_z on the left of Q gives m and one on the right gives n. With (A1),

√[(l∓n)(l±n+1)] d^l_(m,n±1) = (n cotθ − m cscθ ∓ ∂_θ) d^l_(m,n).   (A6)

A.4 The ladder, its eigenvalues and orthonormality

On a function proportional to exp(imφ), the operators (A4) become

ð = −(∂_θ − m cscθ − s cotθ),   ð̄ = −(∂_θ + m cscθ + s cotθ).   (A7)

Set n = −s in (A6). With the lower signs the operator on the right is −ð, and with the upper signs it is +ð̄. In either case the phase (−1)^s of (A3) changes sign on passing to the neighbouring weight. Therefore

ð ₛY_lm = +√[(l−s)(l+s+1)] ₛ₊₁Y_lm,
ð̄ ₛY_lm = −√[(l+s)(l−s+1)] ₛ₋₁Y_lm.   (A8)

The first coefficient vanishes at s = l and the second at s = −l, so the ladder has 2l+1 rungs, all with the same l and m. Applying the two steps in succession gives

ð̄ð ₛY_lm = −(l−s)(l+s+1) ₛY_lm,
ðð̄ ₛY_lm = −(l+s)(l−s+1) ₛY_lm,   (A9)

whence ð̄ð − ðð̄ = 2s on these functions. Multiplying out (A7), with label s+1 in ð̄, gives

ð̄ð = ∂_θ² + cotθ ∂_θ − (m + s cosθ)²/sin²θ + s.

At s = 0 this is the angular Laplacian, with eigenvalue −l(l+1). Iterating (A8) from s = 0 gives, for 0 ≤ s ≤ l,

ₛY_lm = √[(l−s)!/(l+s)!] ð^s Y_lm,
₋ₛY_lm = (−1)^s √[(l−s)!/(l+s)!] ð̄^s Y_lm.

Define ⟨g,f⟩ = ∮g*f dΩ, with dΩ = sinθ dθ dφ. For harmonics f and g of weights s and s+1, integration by parts gives

⟨g,ðf⟩ = −⟨ð̄g,f⟩.

Here the boundary term g*f sinθ vanishes at the poles because the harmonics are bounded, and the derivative of the measure turns s cotθ into (s+1)cotθ. For two harmonics of weight s it follows that

⟨f₁,ð̄ðf₂⟩ = −⟨ðf₁,ðf₂⟩ = ⟨ð̄ðf₁,f₂⟩.   (A10)

Different l have different eigenvalues (A9) and are thus orthogonal; different m are orthogonal through the φ integral. For f₁ = f₂, equations (A8)–(A10) show that neighbouring rungs have equal norms. The norm is 1 at s = 0, so

⟨ₛY_lm, ₛY_l′m′⟩ = δ_ll′ δ_mm′.   (A11)

A.5 Strain of a harmonic displacement field

A displacement u has components u_r = e_r·u and u_± = e_±·u, of weights 0 and ±1. Equation (A5) and the product rule give

e_+·Du = −ðu_+,   e_−·Du = 2u_r − ðu_−,   e_r·Du = −ðu_r − u_+.

Three further relations follow on exchanging + with −, D with D̄ and ð with ð̄. The linear strain has components ε_ab = ½[a·(b·∇)u + b·(a·∇)u]. Since e_+·∇ = D/r,

ε_rr = ∂_r u_r,
ε_+− = (4u_r − ðu_− − ð̄u_+)/(2r),
ε_r+ = ½[∂_r u_+ − (u_+ + ðu_r)/r],
ε_++ = −ðu_+/r,   (A12)

and the same exchange gives ε_r− and ε_−−.

Fix l ≥ 1 and m, write Y[s] for ₛY_lm, and put k² = l(l+1) with k > 0. For real radial functions U, V and W, take

u = U Y[0] e_r + V ∇_S Y[0] + W e_r × ∇_S Y[0].

By (A8) and e_± × e_r = ±ie_±, its tangential components are u_± = ∓k(V ± iW)Y[±1]. Inserting them in (A12) and using the ladder again,

ε_rr = U′ Y[0],   ε_+− = C Y[0],
ε_r± = ∓(k/2)(G ± iH) Y[±1],
ε_±± = k√(k²−2) (V ± iW) Y[±2]/r.   (A13)

Here a prime denotes differentiation with respect to the argument, and

C = (2U − k²V)/r,   G = V′ + (U−V)/r,   H = W′ − W/r.

The trace is ∇·u = ε_rr + ε_+− = (U′ + C)Y[0].

A.6 Toroidal and spheroidal vibrations

Consider a homogeneous, isotropic, linearly elastic sphere of radius R, density ρ and positive Lamé constants λ and μ, with a traction-free surface. The stress is σ_ij = λ(∇·u)δ_ij + 2με_ij, and a motion Re[u exp(−iωt)] obeys Navier's equation,

(λ+2μ)∇(∇·u) − μ∇×(∇×u) + ρω²u = 0.

By (A9) at s = 0, the function ψ = j_l(qr)Y[0], with j_l the spherical Bessel function, satisfies ∇²ψ = −q²ψ. Let ψ_L and ψ_T have q_L² = ρω²/(λ+2μ) and q_T² = ρω²/μ. The gradient, the curl and re_r × ∇ commute with the Laplacian, so three regular solutions are

u_L = ∇ψ_L:   U = ∂_r j_l(q_L r), V = j_l(q_L r)/r;
u_M = re_r × ∇ψ_T:   W = j_l(q_T r);
u_N = −∇×u_M:   U = k²j_l(q_T r)/r, V = (1/r)∂_r[r j_l(q_T r)].

Radial functions not listed are zero. The first field is curl-free, and the other two are divergence-free.

A free surface requires σ_rr = 0 and ε_r± = 0 at r = R. By (A13) these conditions are

λ(U′+C) + 2μU′ = 0,   G = 0,   H = 0.

They separate W (toroidal modes) from U and V (spheroidal modes), and they do not contain m. Put x = q_T R, y = q_L R = x√[μ/(λ+2μ)] and P(z) = z j_l′(z). For u_M, the condition H = 0 is the toroidal frequency equation

P(x) − j_l(x) = 0.   (A14)

For the spheroidal modes, eliminate second derivatives with z²j_l″ = −2P + (k²−z²)j_l and use λ/μ = x²/y² − 2. The surface values of R²[(λ/μ)(U′+C) + 2U′] and R²G are a₁ and b₁ for u_L, and a₂ and b₂ for u_N:

a₁ = (2k²−x²)j_l(y) − 4P(y),   b₁ = 2[P(y) − j_l(y)],
a₂ = 2k²[P(x) − j_l(x)],   b₂ = (2k²−2−x²)j_l(x) − 2P(x).

The combination b₂u_L − b₁u_N has G = 0 at the surface, and its normal traction vanishes when

a₁b₂ − a₂b₁ = 0.   (A15)

The time-averaged strain energy is one quarter of the volume integral of w = λ|∇·u|² + 2μ ε*:ε. In the unitary basis e_r, e_±/√2,

ε*:ε = |ε_rr|² + ½|ε_+−|² + |ε_r+|² + |ε_r−|² + ¼(|ε_++|² + |ε_−−|²).

With (A11) and (A13), the angular integral is

∮w dΩ = λ(U′+C)² + μ(2U′²+C²) + μk²(G²+H²) + μk²(k²−2)(V²+W²)/r².   (A16)

The first two terms belong to spin weight 0, the third to ±1 and the last to ±2.

A.7 Quadrupolar modes of a model gold nanoparticle

The compiled room-temperature elastic constants of gold listed by Blaschke are C₁₁ = 192.44 GPa, C₁₂ = 162.98 GPa and C₄₄ = 42 GPa. The model is an isotropic sphere whose stiffness tensor is the average of this cubic tensor over all orientations. Averaging preserves the two rotational invariants C_iijj and C_ijij (summed over repeated indices), so

9λ + 6μ = 3C₁₁ + 6C₁₂,   3λ + 12μ = 3C₁₁ + 6C₄₄.

The solution is

μ = (C₁₁ − C₁₂ + 3C₄₄)/5 = 31.1 GPa,
λ = (C₁₁ + 4C₁₂ − 2C₄₄)/5 = 152 GPa,

which gives y/x = 0.381. Take R = 5 nm and an assumed density ρ = 19000 kg/m³. The model's transverse sound speed is then c_T = √(μ/ρ) = 1280 m/s, and its frequencies are f = xc_T/(2πR).

For l = 2, so that k² = 6, the lowest positive roots of (A14) and (A15) give

toroidal:   x = 2.501, f = 102 GHz;
spheroidal:   x = 2.658, f = 108 GHz.

Each frequency belongs to five modes, m = −2, …, 2. Integrating (A16) with the weight r² dr from 0 to R gives the share of the strain energy carried by the end rungs of the ladder, s = ±2. In the model this share, which is independent of ρ and R, is 95.7 % for the toroidal modes and 57.1 % for the spheroidal modes.